# Defect Eigenvalues, Vertical Ionization and Thermodynamic Transition Levels: verification in Python

```python
"""
Result under test: for a defect whose occupied and ionized charge states have
displaced parabolic energy surfaces, the exact vertical level at the occupied
geometry (the exact highest occupied Kohn-Sham eigenvalue) lies BELOW the
thermodynamic transition level by the relaxation energy of the ionized state:
    e_vertical = e_thermo - k_ion * D**2 / 2
D: displacement between the two minima (amu^0.5 Angstrom)
k_occ, k_ion: curvatures of the occupied and ionized surfaces
Energies are in eV, electronic lengths in Angstrom.
Part 1: two interacting electrons in a well coupled to an elastic lattice.
Part 2: displaced parabolas with rough oxide-vacancy parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

kB = const.k / const.e
kinetic = const.hbar**2 / (2 * const.m_e * 1e-20) / const.e
vib_unit = const.hbar**2 / (const.atomic_mass * 1e-20) / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10

# ---------- Part 1: interacting electrons with a lattice coordinate u ----------
well_depth, coupling, well_width = 10.0, 4.0, 1.2
repulsion, repulsion_range = 4.0, 1.0
x = np.linspace(-9.0, 9.0, 113)
h = x[1] - x[0]
npts = len(x)
shape = np.exp(-x**2 / (2 * well_width**2))
pair = repulsion * np.exp(-(x[:, None] - x[None, :])**2
                          / (2 * repulsion_range**2))
laplacian = diags([np.ones(npts - 1), -2 * np.ones(npts), np.ones(npts - 1)],
                  [-1, 0, 1]) / h**2


def electrons(number, u):
    """Exact ground-state energy and density (summing to number) at fixed u."""
    depth = well_depth + coupling * u
    one_body = -kinetic * laplacian - diags(depth * shape)
    if number == 1:
        energies, vectors = np.linalg.eigh(one_body.toarray())
        return energies[0], vectors[:, 0]**2
    unit = identity(npts)
    hamiltonian = (kron(one_body, unit) + kron(unit, one_body)
                   + diags(pair.ravel())).tocsc()
    energies, vectors = eigsh(hamiltonian, k=1, sigma=-2 * depth,
                              v0=np.ones(npts**2))
    psi = vectors[:, 0].reshape(npts, npts)
    return energies[0], 2 * (psi**2).sum(axis=1)


def relax(number, stiffness):
    """Lattice coordinate at which electronic and elastic forces balance."""
    u = 0.0
    for _ in range(7):
        previous = u
        u = coupling * (electrons(number, u)[1] @ shape) / stiffness
    assert abs(u - previous) < 1e-5
    return u


def lattice_defect(stiffness):
    u2, u1 = relax(2, stiffness), relax(1, stiffness)
    energy2, density = electrons(2, u2)
    energy2 += 0.5 * stiffness * u2**2

    def ion(u):
        return electrons(1, u)[0] + 0.5 * stiffness * u**2

    # The doubly occupied orbital is sqrt(n/2); the potential vanishes far out.
    orbital = np.sqrt(density)
    far = np.argmin(abs(x - 7.0))
    second = (orbital[far + 1] - 2 * orbital[far] + orbital[far - 1]) / h**2
    eigenvalue = -kinetic * second / orbital[far]
    step = 0.05
    curvature = (ion(u1 + step) - 2 * ion(u1) + ion(u1 - step)) / step**2
    return dict(u2=u2, u1=u1, eigenvalue=eigenvalue,
                vertical=energy2 - ion(u2), thermo=energy2 - ion(u1),
                parabola=0.5 * curvature * (u2 - u1)**2)


soft_K, stiff_K = 8.0, 80.0
soft, stiff = lattice_defect(soft_K), lattice_defect(stiff_K)
for case in (soft, stiff):
    # tolerance: excited-ion part of the density tail at finite distance
    assert abs(case["eigenvalue"] - case["vertical"]) < 0.01
soft_gap = soft["thermo"] - soft["eigenvalue"]
stiff_gap = stiff["thermo"] - stiff["eigenvalue"]
# tolerance: the microscopic surfaces are not exactly parabolic
assert abs(soft_gap - soft["parabola"]) < 0.05 * soft["parabola"]
assert soft_gap > 0.1 and abs(stiff_gap) < 0.15 * soft_gap

# ---------- Part 2: displaced parabolas, rough oxide-vacancy values ----------
gap, eigenvalue = 6.0, 3.0
phonon_occ, phonon_ion, D = 0.040, 0.035, 2.0
spin_occ, spin_ion = 1, 2
k_occ, k_ion = phonon_occ**2 / vib_unit, phonon_ion**2 / vib_unit
relax_ion, relax_occ = 0.5 * k_ion * D**2, 0.5 * k_occ * D**2
thermo = eigenvalue + relax_ion
vertical_ion = thermo + relax_occ


def occupied(q):
    return 0.5 * k_occ * q**2


def ionized(q):
    """Built from value, slope and curvature at the occupied minimum only."""
    return -eigenvalue - k_ion * D * q + 0.5 * k_ion * q**2


def level(q):
    return occupied(q) - ionized(q)


min_occ = minimize_scalar(occupied, bracket=(-1, 1))
min_ion = minimize_scalar(ionized, bracket=(0, 1))
assert abs(min_occ.fun - min_ion.fun - thermo) < 1e-8
assert abs(level(min_ion.x) - vertical_ion) < 1e-5
weighted = ((relax_occ * level(min_occ.x) + relax_ion * level(min_ion.x))
            / (relax_occ + relax_ion))
assert abs(weighted - (min_occ.fun - min_ion.fun)) < 1e-5
plain_mean = 0.5 * (level(min_occ.x) + level(min_ion.x))


def relaxed_level(f):
    """Vertical level after relaxing the lattice at occupation f."""
    best = minimize_scalar(lambda q: f * occupied(q) + (1 - f) * ionized(q),
                           bracket=(0, 1))
    return level(best.x)


nodes, weights = np.polynomial.legendre.leggauss(12)
path_average = sum(0.5 * w * relaxed_level(0.5 * (1 + t))
                   for t, w in zip(nodes, weights))
assert abs(path_average - thermo) < 1e-5
half_level = relaxed_level(0.5)

# Vibrational states of both surfaces on one grid (sinc basis)
q_grid = np.linspace(-5.0, 7.0, 241)
dq = q_grid[1] - q_grid[0]
index = np.arange(len(q_grid))
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
vib_kinetic = (0.5 * vib_unit / dq**2 * (-1.0)**abs(diff)
               * np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2))
states_occ, waves_occ = np.linalg.eigh(vib_kinetic + np.diag(occupied(q_grid)))
states_ion = np.linalg.eigvalsh(vib_kinetic + np.diag(ionized(q_grid)))


def free_energy(states, spin, kT):
    low = states[0]
    return low - kT * np.log(spin * np.exp(-(states - low) / kT).sum())


thermal = {}
for T in (300, 1000):
    kT = kB * T
    equal_mu = (free_energy(states_occ, spin_occ, kT)
                - free_energy(states_ion, spin_ion, kT))
    vib_shift = kT * np.log(np.sinh(phonon_occ / (2 * kT))
                            / np.sinh(phonon_ion / (2 * kT)))
    spin_shift = kT * np.log(spin_ion / spin_occ)
    assert abs(equal_mu - (thermo + vib_shift + spin_shift)) < 1e-5
    prob = np.exp(-(states_occ - states_occ[0]) / kT)
    density_q = waves_occ**2 @ (prob / prob.sum())
    mean = density_q @ level(q_grid)
    spread = np.sqrt(density_q @ (level(q_grid) - mean)**2)
    q2 = vib_unit / (2 * phonon_occ) / np.tanh(phonon_occ / (2 * kT))
    formula = np.sqrt((k_ion * D)**2 * q2 + 0.5 * (k_occ - k_ion)**2 * q2**2)
    assert abs(spread - formula) < 1e-5
    ratio = np.exp((eigenvalue - equal_mu) / kT)
    thermal[T] = (equal_mu, vib_shift, spin_shift, spread, ratio)

# ---------- Sizes of neglected effects ----------
# Curvature of the ionized surface growing by 20 percent over the displacement
curvature_growth = 0.20
anharmonic = quad(lambda s: (D - s) * k_ion * (1 + curvature_growth * s / D),
                  0, D)[0] - relax_ion
assert abs(anharmonic - relax_ion * curvature_growth / 3) < 1e-10

gap_slope = 3e-4
gap_shrink = gap_slope * (1000 - 300)


def madelung(eta):
    """Point charge in a unit cubic cell with neutralizing background."""
    r = np.arange(-5, 6)
    n2 = (r[:, None, None]**2 + r[None, :, None]**2
          + r[None, None, :]**2).ravel()
    n2 = n2[n2 > 0].astype(float)
    from scipy.special import erfc
    real = (erfc(eta * np.sqrt(n2)) / np.sqrt(n2)).sum()
    g2 = 4 * np.pi**2 * n2
    reciprocal = (4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2))).sum()
    return -(real + reciprocal - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)


alpha = madelung(2.0)
assert abs(alpha - madelung(2.6)) < 1e-6
cell, eps_fast, eps_static = 12.0, 4.0, 20.0
image_frozen = alpha * coulomb / (2 * eps_fast * cell)
image_relaxed = alpha * coulomb / (2 * eps_static * cell)

field_MV_cm = 1.0
field = field_MV_cm * 1e8 * 1e-10
lowering = 2 * np.sqrt(coulomb * field / eps_fast)
top = minimize_scalar(lambda r: coulomb / (eps_fast * r) + field * r,
                      bounds=(1, 200), method="bounded")
assert abs(top.fun - lowering) < 1e-6

# ---------- Output ----------
print("TWO-ELECTRON LATTICE MODEL")
print(f"well depth at u=0, width: {well_depth:.1f} eV, {well_width:.1f} A")
print(f"depth change per displacement: {coupling:.1f} eV/A")
print(f"repulsion, range: {repulsion:.1f} eV, {repulsion_range:.1f} A")
for name, K, case, diff_e in (("soft", soft_K, soft, soft_gap),
                              ("stiff", stiff_K, stiff, stiff_gap)):
    print(f"{name} lattice stiffness: {K:.0f} eV/A^2")
    print(f"  relaxed u, 2 and 1 electrons: {case['u2']:.4f}, "
          f"{case['u1']:.4f} A")
    print(f"  KS eigenvalue from density: {case['eigenvalue']:.4f} eV")
    print(f"  vertical total-energy level: {case['vertical']:.4f} eV")
    print(f"  thermodynamic level: {case['thermo']:.4f} eV")
    print(f"  thermodynamic minus eigenvalue: {diff_e:.4f} eV")
    print(f"  parabola relaxation energy: {case['parabola']:.4f} eV")
print("OXIDE VACANCY EXAMPLE (rough inputs, levels from valence edge)")
print(f"gap, exact eigenvalue: {gap:.1f}, {eigenvalue:.1f} eV")
print(f"phonon energy occupied, ionized: {phonon_occ:.3f}, "
      f"{phonon_ion:.3f} eV")
print(f"displacement D: {D:.1f} amu^0.5 A")
print(f"hbar^2/(amu A^2): {vib_unit:.6f} eV")
print(f"curvature occupied, ionized: {k_occ:.4f}, {k_ion:.4f} eV/(amu A^2)")
print(f"relaxation energy, ionized state: {relax_ion:.3f} eV")
print(f"relaxation energy, occupied state: {relax_occ:.3f} eV")
print(f"phonons emitted, ionized, occupied: {relax_ion/phonon_ion:.1f}, "
      f"{relax_occ/phonon_occ:.1f}")
print(f"thermodynamic level: {thermo:.3f} eV")
print(f"vertical level at ionized geometry: {vertical_ion:.3f} eV")
print(f"plain mean of vertical levels: {plain_mean:.3f} eV")
print(f"relaxed level at half occupation: {half_level:.3f} eV")
print(f"average level along relaxed path: {path_average:.3f} eV")
print(f"vertical ionization to conduction edge: {gap-eigenvalue:.3f} eV")
print(f"thermal ionization to conduction edge: {gap-thermo:.3f} eV")
print(f"vertical capture energy released: {gap-vertical_ion:.3f} eV")
for T, (mu, vib, spin, spread, ratio) in thermal.items():
    print(f"{T} K: kT {kB*T:.4f} eV, equal-population level {mu:.3f} eV")
    print(f"  vibrational, spin shift: {vib:.4f}, {spin:.4f} eV")
    print(f"  thermal spread of eigenvalue: {spread:.3f} eV")
    print(f"  occupied/ionized, E_F at eigenvalue: {ratio:.2e}")
print("NEGLECTED EFFECTS")
print(f"curvature growth {100*curvature_growth:.0f} percent: "
      f"{anharmonic:.3f} eV")
print(f"gap slope {gap_slope:.0e} eV/K, shrinkage 300-1000 K: "
      f"{gap_shrink:.2f} eV")
print(f"cubic cell {cell:.0f} A, Madelung constant {alpha:.4f}")
print(f"image energy, frozen ions (eps {eps_fast:.0f}): {image_frozen:.3f} eV")
print(f"image energy, relaxed ions (eps {eps_static:.0f}): "
      f"{image_relaxed:.3f} eV")
print(f"escape-barrier lowering at {field_MV_cm:.0f} MV/cm: {lowering:.3f} eV")
print("success")
```

Running it gives:

```
TWO-ELECTRON LATTICE MODEL
well depth at u=0, width: 10.0 eV, 1.2 A
depth change per displacement: 4.0 eV/A
repulsion, range: 4.0 eV, 1.0 A
soft lattice stiffness: 8 eV/A^2
  relaxed u, 2 and 1 electrons: 0.8200, 0.4161 A
  KS eigenvalue from density: -6.9994 eV
  vertical total-energy level: -6.9983 eV
  thermodynamic level: -6.3543 eV
  thermodynamic minus eigenvalue: 0.6451 eV
  parabola relaxation energy: 0.6434 eV
stiff lattice stiffness: 80 eV/A^2
  relaxed u, 2 and 1 electrons: 0.0789, 0.0410 A
  KS eigenvalue from density: -4.6912 eV
  vertical total-energy level: -4.6897 eV
  thermodynamic level: -4.6324 eV
  thermodynamic minus eigenvalue: 0.0589 eV
  parabola relaxation energy: 0.0574 eV
OXIDE VACANCY EXAMPLE (rough inputs, levels from valence edge)
gap, exact eigenvalue: 6.0, 3.0 eV
phonon energy occupied, ionized: 0.040, 0.035 eV
displacement D: 2.0 amu^0.5 A
hbar^2/(amu A^2): 0.004180 eV
curvature occupied, ionized: 0.3828, 0.2931 eV/(amu A^2)
relaxation energy, ionized state: 0.586 eV
relaxation energy, occupied state: 0.766 eV
phonons emitted, ionized, occupied: 16.7, 19.1
thermodynamic level: 3.586 eV
vertical level at ionized geometry: 4.352 eV
plain mean of vertical levels: 3.676 eV
relaxed level at half occupation: 3.542 eV
average level along relaxed path: 3.586 eV
vertical ionization to conduction edge: 3.000 eV
thermal ionization to conduction edge: 2.414 eV
vertical capture energy released: 1.648 eV
300 K: kT 0.0259 eV, equal-population level 3.608 eV
  vibrational, spin shift: 0.0040, 0.0179 eV
  thermal spread of eigenvalue: 0.166 eV
  occupied/ionized, E_F at eigenvalue: 6.10e-11
1000 K: kT 0.0862 eV, equal-population level 3.658 eV
  vibrational, spin shift: 0.0117, 0.0597 eV
  thermal spread of eigenvalue: 0.281 eV
  occupied/ionized, E_F at eigenvalue: 4.86e-04
NEGLECTED EFFECTS
curvature growth 20 percent: 0.039 eV
gap slope 3e-04 eV/K, shrinkage 300-1000 K: 0.21 eV
cubic cell 12 A, Madelung constant 2.8373
image energy, frozen ions (eps 4): 0.426 eV
image energy, relaxed ions (eps 20): 0.085 eV
escape-barrier lowering at 1 MV/cm: 0.379 eV
success
```
